# Barrier Asymmetry from a Displaced Tunnel Conductance Minimum: verification in Python

```python
"""
Result under test: for a trapezoidal tunnel barrier the Brinkman-Dynes-Rowell
(BDR) expansion
    G(v)/G(0) = 1 - A0*D*v/(16*phi**1.5) + 9*A0**2*v**2/(128*phi)
has its minimum at v = 4*D/(9*A0*sqrt(phi)), so D = (9/4)*A0*sqrt(phi)*v.
Symbols: phi mean height (eV), D = height at electrode 2 minus height at
electrode 1 (eV), v = bias energy (eV), positive when electrode 2 is positive,
d thickness (nm), K = sqrt(2m)/hbar (1/(nm sqrt(eV))), A0 = 4*K*d/3,
S0 = 2*K*d*sqrt(phi). Energies are measured from the Fermi level of electrode 1.
The formulas are compared with numerically integrated tunnel currents.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

K = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
PHI = 2.0
THICKNESS = 1.5
V_MIN = 0.020
FERMI = 5.0
FERMI_OTHER = 10.0
MASS_RATIO = 0.4
PERMITTIVITY = 3.0
TEMPERATURE = 300.0
NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)


def wkb_action(energy, bias, asym, d=THICKNESS, mass=1.0):
    """Closed form of 2*K*integral sqrt(U-E) dx for a linear barrier."""
    left = PHI - asym / 2 - energy
    right = PHI + asym / 2 - bias - energy
    mean_root = (2 / 3) * (left + np.sqrt(left * right) + right) / (
        np.sqrt(left) + np.sqrt(right))
    return 2 * K * np.sqrt(mass) * d * mean_root


def wkb(asym, d=THICKNESS, mass=1.0):
    """WKB transmission, scaled by a constant to avoid underflow."""
    reference = 2 * K * np.sqrt(mass * PHI) * d
    return lambda energy, bias: np.exp(
        reference - wkb_action(energy, bias, asym, d, mass))


def current(transmit, bias, lowest, kT=0.0):
    """Tunnel current (arbitrary unit) for conserved transverse momentum."""
    if kT == 0.0:
        edges = [lowest, min(0.0, -bias), max(0.0, -bias)]
    else:
        edges = [lowest, -1.0, 1.0]
    energy = np.concatenate([(a + b) / 2 + (b - a) / 2 * NODES
                             for a, b in zip(edges[:-1], edges[1:])])
    weight = np.concatenate([(b - a) / 2 * WEIGHTS
                             for a, b in zip(edges[:-1], edges[1:])])
    if kT == 0.0:
        supply = np.maximum(-energy, 0) - np.maximum(-bias - energy, 0)
    else:
        supply = kT * (np.logaddexp(0, -energy / kT)
                       - np.logaddexp(0, -(energy + bias) / kT))
    return np.sum(weight * supply * transmit(energy, bias))


def current_series(transmit, d=THICKNESS, mass=1.0, kT=0.0, lowest=None):
    """Polynomial in the bias that represents the computed current."""
    strength = K * np.sqrt(mass) * d
    if lowest is None:
        lowest = PHI - (np.sqrt(PHI) + 20 / strength) ** 2
    window = 0.6 * np.sqrt(PHI) / strength
    biases = window * np.cos(np.pi * (np.arange(13) + 0.5) / 13)
    values = np.array([current(transmit, v, lowest, kT) for v in biases])
    values = values / np.max(np.abs(values))
    return Polynomial.fit(biases, values, 10, domain=[-window, window])


def minimum(series):
    """Bias at which the conductance (derivative of current) is stationary."""
    roots = series.deriv(2).roots()
    real = roots[np.abs(np.imag(roots)) < 1e-9].real
    place = real[np.argmin(np.abs(real))]
    assert series.deriv(3)(place) > 0
    return place


def slope_and_curvature(series):
    """Coefficients of v and v**2 in G(v)/G(0)."""
    g = series.deriv()
    return g.deriv()(0.0) / g(0.0), g.deriv(2)(0.0) / (2 * g(0.0))


def bdr_coefficients(asym, d=THICKNESS):
    a0 = 4 * K * d / 3
    return -a0 * asym / (16 * PHI ** 1.5), 9 * a0 ** 2 / (128 * PHI)


def sharp(asym, fermi1=FERMI, fermi2=FERMI, steps=400):
    """Transmission from the Schroedinger equation, abrupt interfaces."""
    def transmit(energy, bias):
        k1 = K * np.sqrt(energy + fermi1)
        k2 = K * np.sqrt(energy + fermi2 + bias)
        start = PHI - asym / 2
        tilt = asym - bias
        h = -THICKNESS / steps
        psi = np.ones_like(energy, dtype=complex)
        dpsi = 1j * k2
        for n in range(steps):
            s = 1 - n / steps
            w0, wm, w1 = [K ** 2 * (start + tilt * (s - q / steps) - energy)
                          for q in (0.0, 0.5, 1.0)]
            p1, q1 = dpsi, w0 * psi
            p2, q2 = dpsi + h / 2 * q1, wm * (psi + h / 2 * p1)
            p3, q3 = dpsi + h / 2 * q2, wm * (psi + h / 2 * p2)
            p4, q4 = dpsi + h * q3, w1 * (psi + h * p3)
            psi = psi + h / 6 * (p1 + 2 * p2 + 2 * p3 + p4)
            dpsi = dpsi + h / 6 * (q1 + 2 * q2 + 2 * q3 + q4)
        incident = (psi + dpsi / (1j * k1)) / 2
        return k2 / k1 / np.abs(incident) ** 2
    return transmit


def wkb_with_prefactor(asym):
    """WKB exponential times the matching factor of two abrupt interfaces."""
    def transmit(energy, bias):
        k1sq, k2sq = energy + FERMI, energy + FERMI + bias
        q1sq = PHI - asym / 2 - energy
        q2sq = PHI + asym / 2 - bias - energy
        factor = 16 * np.sqrt(k1sq * k2sq * q1sq * q2sq) / (
            (k1sq + q1sq) * (k2sq + q2sq))
        return factor * np.exp(-wkb_action(energy, bias, asym))
    return transmit


def image_strength(permittivity):
    """Strength p (eV) of an image term -p/(s*(1-s)), s = x/d, that is too strong.

    At mid-barrier it is about 2.3 times the sum over image charges for two
    metal planes, which gives 0.22 eV for permittivity 3 and 1.5 nm. With that
    full sum the conductance minimum lies near 16 mV at the BDR asymmetry.
    """
    return 1.15 * np.log(2) * const.e / (
        8 * np.pi * const.epsilon_0 * permittivity * THICKNESS * 1e-9)


def with_image(asym, permittivity):
    """WKB transmission between the turning points of the rounded barrier."""
    p = image_strength(permittivity)
    x, wx = np.polynomial.legendre.leggauss(80)
    theta, wt = np.pi / 2 * x, np.pi / 2 * wx

    def transmit(energy, bias):
        a, t = PHI - asym / 2 - energy, asym - bias

        def turning_point(outside):
            out = np.full_like(energy, outside)
            inside = np.full_like(energy, 0.5)
            for _ in range(55):
                mid = (out + inside) / 2
                allowed = (a + t * mid) * mid * (1 - mid) < p
                out = np.where(allowed, mid, out)
                inside = np.where(allowed, inside, mid)
            return inside

        s1, s2 = turning_point(0.0), turning_point(1.0)
        half = ((s2 - s1) / 2)[:, None]
        s = ((s1 + s2) / 2)[:, None] + half * np.sin(theta)
        height = a[:, None] + t * s - p / (s * (1 - s))
        root = np.sqrt(np.maximum(height, 0))
        integral = np.sum(wt * half * np.cos(theta) * root, axis=1)
        return np.exp(-2 * K * THICKNESS * integral)
    return transmit


# Inference from the expansion
A0 = 4 * K * THICKNESS / 3
S0 = 2 * K * THICKNESS * np.sqrt(PHI)
asym_bdr = 9 / 4 * A0 * np.sqrt(PHI) * V_MIN
slope_bdr, curv_bdr = bdr_coefficients(asym_bdr)
assert abs(asym_bdr - 0.65) < 0.01

# Closed-form action against direct quadrature
direct = 2 * K * quad(lambda x: np.sqrt(
    PHI - asym_bdr / 2 + (asym_bdr - 0.1) * x / THICKNESS + 0.3),
    0, THICKNESS)[0]
assert np.isclose(direct, wkb_action(-0.3, 0.1, asym_bdr), rtol=1e-10)

# Thick-barrier limit: expansion coefficients and first correction
small_asym, thick = 0.02, 40 * THICKNESS
thick_series = current_series(wkb(small_asym, thick), d=thick)
thick_num = slope_and_curvature(thick_series)
thick_bdr = bdr_coefficients(small_asym, thick)
assert np.allclose(thick_num, thick_bdr, rtol=0.01)
thick_place = 4 * small_asym / (9 * (4 * K * thick / 3) * np.sqrt(PHI))
thick_S0 = 2 * K * thick * np.sqrt(PHI)
correction = thick_S0 * (1 - minimum(thick_series) / thick_place)
assert abs(correction - 3) < 0.1

# Full WKB current at the example's thickness
series = current_series(wkb(asym_bdr))
slope_wkb, curv_wkb = slope_and_curvature(series)
v_wkb = minimum(series)
assert np.isclose(minimum(current_series(wkb(-asym_bdr))), -v_wkb, rtol=1e-5)
assert 0 < v_wkb < V_MIN
asym_wkb = brentq(lambda a: minimum(current_series(wkb(a))) - V_MIN, 0.4, 1.2)
asym_first = asym_bdr / (1 - 3 / S0)
assert abs(asym_first / asym_wkb - 1) < 0.05

# Effects left out of the expansion
kT = const.k * TEMPERATURE / const.e
v_warm = minimum(current_series(wkb(asym_bdr), kT=kT))
v_mass = minimum(current_series(wkb(asym_bdr, mass=MASS_RATIO),
                                mass=MASS_RATIO))
v_image = minimum(current_series(with_image(asym_bdr, PERMITTIVITY)))
v_weak_image = minimum(current_series(with_image(asym_bdr, 3000.0)))
assert abs(v_weak_image / v_wkb - 1) < 0.02

# Abrupt interfaces, first checked on a rectangular barrier
q = K * np.sqrt(PHI)
k = K * np.sqrt(FERMI)
rectangular = 1 / (1 + ((k * k + q * q) * np.sinh(q * THICKNESS)
                        / (2 * k * q)) ** 2)
assert np.isclose(sharp(0.0)(np.array([0.0]), 0.0)[0], rectangular, rtol=1e-5)
LOWEST = -4.5
v_sharp = minimum(current_series(sharp(asym_bdr), lowest=LOWEST))
v_factor = minimum(current_series(wkb_with_prefactor(asym_bdr), lowest=LOWEST))
assert v_sharp < v_wkb
assert abs(v_factor - v_sharp) < 0.25 * (v_wkb - v_sharp)
scan = [(a, minimum(current_series(sharp(a), lowest=LOWEST)))
        for a in (1.0, 1.5, 2.0)]
v_like = minimum(current_series(sharp(0.0), lowest=LOWEST))
v_unlike = minimum(current_series(sharp(0.0, FERMI, FERMI_OTHER),
                                  lowest=LOWEST))
assert abs(v_like) < 1e-5 and abs(v_unlike) > 1e-3

print("INPUTS")
print(f"thickness d = {THICKNESS:.2f} nm")
print(f"mean barrier height = {PHI:.2f} eV")
print(f"position of conductance minimum = {1e3 * V_MIN:.1f} mV")
print("BDR INFERENCE")
print(f"K = sqrt(2m)/hbar = {K:.4f} 1/(nm sqrt(eV))")
print(f"A0 = {A0:.3f} 1/sqrt(eV)")
print(f"A0*sqrt(phi) = {A0 * np.sqrt(PHI):.3f} (no unit)")
print(f"S0 = {S0:.2f} (no unit)")
print(f"c = K*d/sqrt(phi) = {K * THICKNESS / np.sqrt(PHI):.3f} 1/eV")
print(f"BDR asymmetry = {asym_bdr:.4f} eV")
print(f"BDR asymmetry = {asym_bdr / HARTREE_EV:.5f} hartree")
print(f"heights at electrodes 1, 2 = {PHI - asym_bdr / 2:.3f}, "
      f"{PHI + asym_bdr / 2:.3f} eV")
print(f"change of asymmetry per 1 mV = {asym_bdr / (1e3 * V_MIN):.4f} eV")
print(f"BDR slope of G/G0 = {slope_bdr:.4f} 1/V")
print(f"BDR curvature coefficient = {curv_bdr:.4f} 1/V^2")
print(f"depth of minimum below G0 = {100 * curv_bdr * V_MIN ** 2:.3f} %")
print("FULL WKB CURRENT")
print(f"thick-barrier test: d = {thick:.0f} nm, S0 = {thick_S0:.0f}")
print(f"coefficient of -1/S0 found there = {correction:.3f} (predicted 3)")
print(f"WKB slope at BDR asymmetry = {slope_wkb:.4f} 1/V")
print(f"WKB curvature coefficient = {curv_wkb:.4f} 1/V^2")
print(f"WKB minimum at BDR asymmetry = {1e3 * v_wkb:.2f} mV")
print(f"first-order corrected asymmetry = {asym_first:.3f} eV")
print(f"asymmetry with WKB minimum at 20 mV = {asym_wkb:.3f} eV")
print("NEGLECTED EFFECTS, minimum at BDR asymmetry")
print(f"WKB at {TEMPERATURE:.0f} K (kT = {1e3 * kT:.1f} meV): "
      f"{1e3 * v_warm:.2f} mV")
print(f"WKB, mass ratio {MASS_RATIO:.1f}: {1e3 * v_mass:.2f} mV")
print(f"BDR asymmetry for that mass = "
      f"{asym_bdr * np.sqrt(MASS_RATIO):.3f} eV")
print(f"WKB with overstated image term, permittivity {PERMITTIVITY:.0f}: "
      f"{1e3 * v_image:.2f} mV")
print(f"mid-barrier lowering by the overstated image term = "
      f"{4 * image_strength(PERMITTIVITY):.3f} eV")
print(f"sharp interfaces, Fermi energy {FERMI:.0f} eV: {1e3 * v_sharp:.2f} mV")
print(f"WKB times interface prefactor: {1e3 * v_factor:.2f} mV")
for a, v in scan:
    print(f"sharp interfaces, asymmetry {a:.1f} eV: {1e3 * v:.2f} mV")
print(f"symmetric sharp barrier, Fermi energies {FERMI:.0f} and "
      f"{FERMI_OTHER:.0f} eV: {1e3 * v_unlike:.2f} mV")
print(f"applied field at minimum = {10 * V_MIN / THICKNESS:.3f} MV/cm")
print(f"built-in field, BDR asymmetry = {10 * asym_bdr / THICKNESS:.2f} MV/cm")
print("all assertions hold")
```

Output:

```
INPUTS
thickness d = 1.50 nm
mean barrier height = 2.00 eV
position of conductance minimum = 20.0 mV
BDR INFERENCE
K = sqrt(2m)/hbar = 5.1232 1/(nm sqrt(eV))
A0 = 10.246 1/sqrt(eV)
A0*sqrt(phi) = 14.491 (no unit)
S0 = 21.74 (no unit)
c = K*d/sqrt(phi) = 5.434 1/eV
BDR asymmetry = 0.6521 eV
BDR asymmetry = 0.02396 hartree
heights at electrodes 1, 2 = 1.674, 2.326 eV
change of asymmetry per 1 mV = 0.0326 eV
BDR slope of G/G0 = -0.1476 1/V
BDR curvature coefficient = 3.6910 1/V^2
depth of minimum below G0 = 0.148 %
FULL WKB CURRENT
thick-barrier test: d = 60 nm, S0 = 869
coefficient of -1/S0 found there = 2.985 (predicted 3)
WKB slope at BDR asymmetry = -0.1308 1/V
WKB curvature coefficient = 3.7106 1/V^2
WKB minimum at BDR asymmetry = 17.68 mV
first-order corrected asymmetry = 0.756 eV
asymmetry with WKB minimum at 20 mV = 0.737 eV
NEGLECTED EFFECTS, minimum at BDR asymmetry
WKB at 300 K (kT = 25.9 meV): 17.73 mV
WKB, mass ratio 0.4: 26.19 mV
BDR asymmetry for that mass = 0.412 eV
WKB with overstated image term, permittivity 3: 11.96 mV
mid-barrier lowering by the overstated image term = 0.510 eV
sharp interfaces, Fermi energy 5 eV: 10.87 mV
WKB times interface prefactor: 9.33 mV
sharp interfaces, asymmetry 1.0 eV: 16.66 mV
sharp interfaces, asymmetry 1.5 eV: 24.99 mV
sharp interfaces, asymmetry 2.0 eV: 33.31 mV
symmetric sharp barrier, Fermi energies 5 and 10 eV: 7.61 mV
applied field at minimum = 0.133 MV/cm
built-in field, BDR asymmetry = 4.35 MV/cm
all assertions hold
```
